\section*{Bounding the single-valley Coulomb donor energy in 3C-SiC}

\section{Problem}

A donor in cubic silicon carbide (3C-SiC) binds one electron. Consider one conduction valley, with transverse mass $m_t=0.247$ and longitudinal mass $m_l=0.677$ in units of the free-electron mass, and static dielectric constant $\varepsilon=9.72$. In Hartree atomic units the envelope function obeys
\begin{equation}
H=-\frac{1}{2m_t}(\partial_x^2+\partial_y^2)-\frac{1}{2m_l}\partial_z^2-\frac{1}{\varepsilon r}.
\label{H}
\end{equation}
Energies are measured from the valley bottom, so the binding energy is $W=-E_0$, with $E_0$ the ground-state energy. The model assumes a parabolic valley, a point charge, isotropic static screening, an isolated donor and no coupling to the other valleys.

\begin{enumerate}
\item Show that $W>45$ meV.
\item Show that $W<50$ meV.
\item Find $W$ to a tenth of a meV.
\end{enumerate}

\section{Hints}

\begin{enumerate}
\item Choose units in which $\gamma=m_t/m_l$ is the one remaining parameter.
\item A trial function bounds $E_0$ from above, hence $W$ from below. Try $\exp(-\sqrt{\rho^2/a^2+z^2/b^2})$ with $\rho^2=x^2+y^2$, and start with $a=b$.
\item An upper bound on $W$ needs control over everything a finite basis omits. Stretch $z$ so that the kinetic energy becomes isotropic. The anisotropy then sits in a bounded angular factor multiplying $1/r$.
\item Hydrogen functions that share one decay constant turn the stretched problem into a matrix problem without a length scale.
\end{enumerate}

\section{Solution}

\subsection{Units}

Measure length in $a^*=\varepsilon/m_t$. The transverse kinetic prefactor becomes $1/(2m_ta^{*2})=m_t/(2\varepsilon^2)\equiv \mathrm{Ry}^*$, the longitudinal one $\gamma\,\mathrm{Ry}^*$, and the Coulomb prefactor $1/(\varepsilon a^*)=m_t/\varepsilon^2=2\,\mathrm{Ry}^*$. In units of $\mathrm{Ry}^*$,
\begin{equation}
H=-(\partial_x^2+\partial_y^2)-\gamma\,\partial_z^2-\frac2r .
\label{Hs}
\end{equation}
Here $\gamma=0.247/0.677=0.36484$, $a^*=9.72/0.247=39.35$ bohr $=2.082$ nm and $\mathrm{Ry}^*=0.247/(2\times9.72^2)$ hartree $=35.570$ meV.

\subsection{The lower limit}

In the variables $X=x/a$, $Y=y/a$, $Z=z/b$ the trial function is $e^{-R}$, a hydrogen $1s$ function of $R=\sqrt{X^2+Y^2+Z^2}$. When it is normalized, its squared gradient integrates to 1, and by symmetry each direction contributes $1/3$. Hence
\begin{equation}
\langle T\rangle=\frac{2}{3a^2}+\frac{\gamma}{3b^2}=\frac{A}{a^2},\qquad
A=\frac{2+\gamma/q}{3},\quad q=\frac{b^2}{a^2}.
\end{equation}
For the potential let $v=Z/R$. Then $r=R\sqrt{a^2(1-v^2)+b^2v^2}=aR\sqrt{1-e^2v^2}$ with $e^2=1-q$. Since $\langle1/R\rangle=1$,
\begin{equation}
\left\langle\frac2r\right\rangle=\frac2a\int_0^1\frac{dv}{\sqrt{1-e^2v^2}}=\frac Ba,\qquad B=\frac{2\arcsin e}{e}.
\end{equation}
The energy $A/a^2-B/a$ is stationary when $-2A/a^3+B/a^2=0$, so $a=2A/B$. Its value there is $B^2/(4A)-B^2/(2A)=-B^2/(4A)$, and therefore
\begin{equation}
W\ \ge\ \frac{B^2}{4A}=\frac{3}{2+\gamma/q}\left(\frac{\arcsin e}{e}\right)^2 .
\label{trial}
\end{equation}

For a sphere, $q=1$ and $\arcsin e/e\to1$:
\begin{equation}
W\ge\frac{3}{2+\gamma}=\frac{3}{2.36484}=1.2686\,\mathrm{Ry}^*=45.12\ \text{meV}.
\end{equation}
This answers the first question. Multiplying $3/(2+\gamma)$ by $m_t$ gives $3/(2/m_t+1/m_l)=0.313$, so the spherical bound is a hydrogenic energy with the reciprocal-average mass.

The best ellipsoid has $q=0.4896$, so $e=0.7144$ and $\arcsin e/e=1.1139$. Then (\ref{trial}) gives $3\times1.2408/2.7452=1.356\,\mathrm{Ry}^*=48.23$ meV. The radii are $a=1.71$ nm and $b=1.20$ nm: the heavier direction costs less kinetic energy, so the state contracts along it.

Two limits show the quality of (\ref{trial}). For $\gamma=1$ it gives the hydrogen value 1. For $\gamma\to0$, let $q\to0$ with $\gamma/q\to0$; the bound tends to $\tfrac32(\pi/2)^2=3.70$. The true limit is 4. Indeed $1/r\le1/\rho$ gives $H\ge-\partial_x^2-\partial_y^2-2/\rho$, whose ground state $e^{-2\rho}$ has energy $-4$; a thin layer of thickness $w$, with $w\to0$ and $\gamma/w^2\to0$, approaches that energy. The ellipsoid therefore loses about 7\% in the planar limit.

\subsection{A matrix without a length scale}

Set $z=\sqrt\gamma\,z'$. Then $\gamma\partial_z^2=\partial_{z'}^2$. With $r$ now denoting the stretched radius and $u=z'/r$, the old radius is $\sqrt{\rho^2+\gamma z'^2}=r\sqrt{1-(1-\gamma)u^2}$. For $E=-\kappa^2$ the Schr\"odinger equation reads
\begin{equation}
(-\nabla^2+\kappa^2)\Psi=\frac{2g(u)}{r}\Psi,\qquad g(u)=\frac{1}{\sqrt{1-(1-\gamma)u^2}} .
\label{stretch}
\end{equation}
The factor obeys $1\le g\le g_m$, with $g_m=\gamma^{-1/2}=1.6556$.

A hydrogen function for nuclear charge $Z$ satisfies $(-\nabla^2-2Z/r)\phi=-(Z/n)^2\phi$. Choosing $Z=n\kappa$, different for each $n$, gives all functions the same decay constant:
\begin{equation}
\phi_{nl}\propto r^le^{-\kappa r}L^{2l+1}_{n-l-1}(2\kappa r)Y_{l0},\qquad
(-\nabla^2+\kappa^2)\phi_{nl}=\frac{2\kappa n}{r}\phi_{nl}.
\end{equation}
These are the Coulomb Sturmian functions. The operator on the left is Hermitian, so $2\kappa(n-n')\int\phi_{nl}\phi_{n'l}\,d^3r/r=0$: functions of different $n$ are orthogonal with weight $1/r$. Different $l$ are orthogonal through the angles. Normalize them with this weight. The ground state is nondegenerate and has no nodes, so it shares the rotation and reflection symmetry of $H$; $m=0$ and even $l$ suffice.

Insert $\Psi=\sum c_{nl}\phi_{nl}$ into (\ref{stretch}), multiply by $\phi_{n'l'}$ and integrate:
\begin{equation}
\kappa\,n'c_{n'l'}=\sum_{nl}G_{n'l',nl}\,c_{nl},\qquad G_{n'l',nl}=\int\phi_{n'l'}\,g\,\phi_{nl}\frac{d^3r}{r}.
\end{equation}
With $y_{nl}=\sqrt n\,c_{nl}$ this becomes
\begin{equation}
Ky=\kappa y,\qquad K_{n'l',nl}=\frac{G_{n'l',nl}}{\sqrt{n'n}} .
\end{equation}
In the variable $x=2\kappa r$ the scale $\kappa$ drops out of $G$, which is a product of a radial and an angular integral:
\begin{align}
G_{n'l',nl}={}&C_{n'l'}C_{nl}\int_0^\infty x^{l+l'+1}e^{-x}L^{2l'+1}_{n'-l'-1}(x)L^{2l+1}_{n-l-1}(x)\,dx\nonumber\\
&\times\frac{\sqrt{(2l'+1)(2l+1)}}{2}\int_{-1}^{1}P_{l'}\,g\,P_l\,du,
\end{align}
with $C_{nl}=\sqrt{(n-l-1)!/(n+l)!}$. So $K$ is a matrix of pure numbers, and its largest eigenvalue $\kappa$ gives $W=\kappa^2\,\mathrm{Ry}^*$. For $\gamma=1$, $G$ is the unit matrix and $\kappa=1/n$, the hydrogen series.

Keep the functions with $n\le N$, and let $\kappa_N$ be the largest eigenvalue of that block. Since the largest eigenvalue of $K$ is the maximum of $y^TKy$ over unit vectors, restricting $y$ can but lower it: $\kappa_N\le\kappa$. For $N=1$ the single element is
\begin{equation}
\kappa_1=\int_0^1g\,du=\frac{\arcsin\sqrt{1-\gamma}}{\sqrt{1-\gamma}}=1.157,
\end{equation}
which gives 47.63 meV. This equals (\ref{trial}) at $q=\gamma$, because a sphere in stretched space is that ellipsoid in real space.

\subsection{The upper limit}

Split a unit vector into a kept part $p$ ($n\le N$) and an omitted part $w$ ($n>N$), with lengths $\alpha$ and $\beta$, $\alpha^2+\beta^2=1$. Three terms make up $y^TKy$.

\begin{itemize}
\item The kept part contributes at most $\kappa_N\alpha^2$.
\item For the omitted part, $G$ represents multiplication by $g\le g_m$, and the two factors $n^{-1/2}$ supply at most $1/(N+1)$. The contribution is at most $d\beta^2$, with $d=g_m/(N+1)$.
\item In the cross term, $g$ may be replaced by $g-\bar g$ for any constant $\bar g$, because kept and omitted functions are orthogonal. With $\bar g=(g_m+1)/2$, $|g-\bar g|\le\delta=(g_m-1)/2=0.3278$. The factor $n^{-1/2}$ is at most 1 on $p$ and at most $(N+1)^{-1/2}$ on $w$. The cross term is at most $2h\alpha\beta$, with $h=\delta/\sqrt{N+1}$.
\end{itemize}
The sum $\kappa_N\alpha^2+2h\alpha\beta+d\beta^2$ is the quadratic form of a $2\times2$ matrix, so
\begin{equation}
\kappa\le\frac{\kappa_N+d}{2}+\sqrt{\left(\frac{\kappa_N-d}{2}\right)^2+h^2}.
\label{upper}
\end{equation}

For $N=6$ the block has 12 functions, and its largest eigenvalue is $\kappa_6=1.1639$, that is 48.19 meV. With $d=1.6556/7=0.2365$ and $h=0.3278/\sqrt7=0.1239$,
\begin{equation}
\kappa\le0.7002+\sqrt{0.4637^2+0.1239^2}=1.1802,
\end{equation}
so $W\le1.1802^2\times35.570=49.54$ meV. This answers the second question.

\subsection{The value}

Larger blocks tighten both sides:
\begin{center}
\begin{tabular}{rcc}
$N$ & lower bound (meV) & upper bound (meV)\\
3 & 47.95 & 50.83\\
6 & 48.19 & 49.54\\
10 & 48.24 & 49.03\\
20 & 48.25 & 48.64\\
40 & 48.26 & 48.45
\end{tabular}
\end{center}
The lower bounds have settled, while the upper ones still fall. One reason is that $\delta$ overestimates the coupling: between $n\le6$ and $n=7,\dots,40$ the computed norm of $G$ is 0.173, against the allowed 0.328.

A separate variational calculation used (\ref{H}) in its original coordinates, with Gaussians $\exp(-\alpha\rho^2-\beta z^2)$, 14 values of $\alpha$ and four ratios $\beta/\alpha$ from 0.7 to 3.6. It gives 48.2576 meV, against 48.2573 meV from the Sturmian block with $N=40$. From this agreement the value is taken as
\begin{equation}
W\simeq48.3\ \text{meV}=1.77\times10^{-3}\ \text{hartree}.
\end{equation}
A hydrogenic formula with the density-of-states mass $(m_t^2m_l)^{1/3}=0.346$ would give 49.8 meV, about 3\% too much for this model.

\subsection{The model beside real silicon carbide}

The masses and $\varepsilon$ are typical of 3C-SiC, but the digits of $W$ belong to these inputs: since $W\propto1/\varepsilon^2$, values $\varepsilon=9.52$ or $9.92$ give 50.3 or 46.3 meV, and $m_l=0.667$ gives 48.1 meV. Nitrogen, its usual shallow donor, is bound by roughly 50 to 60 meV, more than the model gives. Two assumptions fail near the donor: static screening down to $r=0$ and the absence of valley coupling. The first variation treats both in a toy model, to first order only, where they add 8 to 15 meV to the lowest level; this shows the direction of the effect, not its size.

The crystal is also polar, and the ions follow the electron incompletely: $W$ is 0.40 of an optical phonon energy $\omega$ of roughly 120 meV. To size this, use the Fr\"ohlich coupling $|V_{\mathbf k}|^2=4\pi\alpha/(\Omega k^2)$ in units $\hbar=\omega=2m=1$, where $\Omega$ is the volume. Second-order perturbation theory for a free electron of wavevector $p$ gives
\begin{align}
\Delta E&=-\frac{\alpha}{\pi}\int_0^\infty\!dk\int_{-1}^1\frac{du}{1+k^2-2pku}\nonumber\\
&\simeq-\frac\alpha\pi\int_0^\infty\!dk\left[\frac{2}{1+k^2}+\frac{8p^2k^2}{3(1+k^2)^3}\right]
=-\alpha\left(1+\frac{p^2}{6}\right),
\end{align}
since the two $k$ integrals are $\pi$ and $p^2\pi/6$. The kinetic energy becomes $p^2(1-\alpha/6)$, so the mass grows by a fraction of about $\alpha/6$ of itself. In Hartree units $\alpha=(1/\varepsilon_\infty-1/\varepsilon)\sqrt{m/2\omega}$, which is 0.32 for a rough $\varepsilon_\infty=6.5$ and $m=0.346$. At fixed $\gamma$, $W$ is proportional to the mass and would rise by about 2.6 meV. This is a size, not a correction to add: the expansion needs $W\ll\omega$, and masses measured well below the phonon frequency already contain the effect.

\section{Variation 1: the donor core and the three valleys}

\emph{Near the donor the screening is incomplete. Estimate the shift and the splitting of the level.}

Add $-(1-1/\varepsilon)e^{-kr}/r$, which restores the bare $-1/r$ at the origin. The envelope varies little over $1/k$, and $\int e^{-kr}d^3r/r=4\pi/k^2$, so to first order the binding in each valley rises by
\begin{equation}
D=4\pi|\psi(0)|^2\frac{1-1/\varepsilon}{k^2},\qquad|\psi(0)|^2=\frac{1}{\pi a^2b}=1.35\times10^{-5}\ \text{bohr}^{-3}.
\end{equation}
3C-SiC has three valleys, at the X points. With the shortest wavevector taken for each, any two differ by a vector of length $Q=\sqrt2\,(2\pi/a_0)=1.078$ bohr$^{-1}$, for a rough lattice constant $a_0=0.436$ nm. With Bloch factors set to one, the whole potential couples them through its Fourier component at $Q$:
\begin{equation}
M=4\pi|\psi(0)|^2\left[\frac{1}{\varepsilon Q^2}+\frac{1-1/\varepsilon}{Q^2+k^2}\right].
\end{equation}
The energy matrix has $-W-D$ on its diagonal and $-M$ elsewhere. The vector $(1,1,1)$ gains $D+2M$; the two combinations whose coefficients sum to zero gain $D-M$.

For $1/k=0.05$ nm, $D=3.69$ and $M=2.22$ meV: the singlet gains 8.1 meV and the doublet 1.5 meV. For 0.08 nm the gains are 15.4 and 6.5 meV. To first order the singlet would lie near 56 or 64 meV. Averaging the added potential over the trial state, instead of using $|\psi(0)|^2$, multiplies $D$ by 0.878 and 0.815. Higher orders work the other way and are larger: the core term draws the envelope inward, and the one-valley problem solved with it to all orders gains 5.4 and 23.5 meV instead of 3.69 and 9.44 meV. The singlet, whose short-range attraction is stronger still, lies outside the reach of first order: with the intervalley phase averaged over directions it feels the potential times $1+2\sin(Qr)/(Qr)$, and to all orders this binds a deep level, roughly 1 eV or more below the band, where the effective-mass picture has no meaning. That 56 to 64 meV lies near the nitrogen level is therefore no test of the model. The spread shows that this estimate cannot predict a particular donor; that needs its actual core potential and Bloch functions, which can also change $M$ and the order of the levels. At X the wavevectors $K$ and $-K$ are the same point, so each valley function is a standing wave: a normalized cosine about the donor doubles $M$, and a sine makes it vanish. The Fourier component at $2K$ also raises $D$ for the cosine and lowers it for the sine, by 1.4 and 1.7 meV for the two core lengths.

\section{Variation 2: a doped layer at room temperature}

\emph{A layer holds $N_D=10^{16}$ donors per cm$^3$ at 300 K. What fraction is ionized, and how far do the free electrons weaken the binding?}

Ignore excited states and the splitting of Variation 1. A neutral donor then has six states (two spins, three valleys), so with chemical potential $\mu$ the ratio of neutral to ionized donors is $6e^{(\mu+W)/k_BT}$. For a dilute electron gas $n=N_ce^{\mu/k_BT}$, where the three valleys give $N_c=6(m_dk_BT/2\pi\hbar^2)^{3/2}=1.53\times10^{19}$ cm$^{-3}$, with $m_d$ the density-of-states mass. Eliminating $\mu$ and setting the ionized density equal to $n$,
\begin{equation}
\frac{n^2}{N_D-n}=\frac{N_c}{6}e^{-W/k_BT}\equiv S,\qquad
\frac{n}{N_D}=\frac{2}{1+\sqrt{1+4N_D/S}} .
\end{equation}
With $k_BT=25.85$ meV, $S=3.9\times10^{17}$ cm$^{-3}$ and $n/N_D=0.976$. The neglect of excited states matters at this temperature: the unscreened $n=2$ levels, bound by 15.6, 12.7 and (twice) 10.6 meV, together weigh as much as the ground level and would lower the fraction to about 0.95. Adding the next two shells gives 0.92 and 0.87, and the unscreened sum has no limit; screening and neighbouring donors (the sphere per donor has a radius of 29 nm) cut it off, so the fraction depends on which weakly bound states are counted as neutral donors. Although $W$ is nearly twice $k_BT$, the many band states favour ionization.

The free electrons respond to a potential $\varphi$ by the density change $ne\varphi/k_BT$. Poisson's equation then gives $\nabla^2\varphi=\varphi/\lambda^2$ away from the donor, with $\lambda=\sqrt{\varepsilon\varepsilon_0k_BT/(e^2n)}=37.7$ nm. The attraction becomes, in Hartree units,
\begin{equation}
-\frac{e^{-r/\lambda}}{\varepsilon r}\simeq-\frac{1}{\varepsilon r}+\frac{1}{\varepsilon\lambda}\qquad(r\ll\lambda),
\end{equation}
so the binding falls by $1/(\varepsilon\lambda)=3.9$ meV. The mean over the trial state, without the expansion, is 3.8 meV, about 8\% of $W$. At fixed temperature the shift grows as $\sqrt n$. A hundredfold larger $n$ would make this estimate 39 meV, but $\lambda=3.8$ nm is then only two to three times the donor radii and the expansion fails; the screened potential itself lowers the binding by about 29 meV. Such an $n$ needs $N_D$ of about 2 to $3\times10^{18}$ cm$^{-3}$, where $N_D^{1/3}$ times the donor radius is about 0.2, near the Mott value of roughly 0.26, so the donors are no longer isolated. A sphere of radius $\lambda$ would hold about 0.2 electrons, against about 2 at the present density, so the Debye picture is rough here and doubtful there. The bounds of 45 and 50 meV belong to the model (\ref{H}), which has no free electrons.

\section*{Table of computed values}
\begin{verbatim}
masses mt, ml (free-electron mass): 0.247, 0.677
dielectric constant: 9.72
gamma = mt/ml: 0.36484
effective length a*: 39.352 bohr = 2.0824 nm
effective Rydberg Ry*: 35.5701 meV
spherical trial binding: 1.26858 Ry* = 45.124 meV
best q=(b/a)^2: 0.4896
trial radii a, b: 0.8215, 0.5748 a*
trial radii a, b: 1.711, 1.197 nm
ellipsoidal trial binding: 1.35595 Ry* = 48.231 meV
g maximum, half spread: 1.65556, 0.32778
norm of G block between n<=6 and 7..40: 0.17279
N=1: binding bounds 47.6330 to 57.9905 meV
N=3: binding bounds 47.9493 to 50.8301 meV
N=6: binding bounds 48.1878 to 49.5440 meV
N=10: binding bounds 48.2376 to 49.0314 meV
N=20: binding bounds 48.2545 to 48.6440 meV
N=40: binding bounds 48.2573 to 48.4502 meV
N=40 matrix size: 420
N=40 kappa: 1.164767
N=40 binding: 1.35668 Ry* = 0.0017734 hartree
Gaussian-basis binding: 48.2576 meV
density-of-states mass: 0.3457 free-electron mass
hydrogenic binding, that mass: 49.779 meV
reciprocal-average mass: 0.3133 free-electron mass
hydrogenic binding, that mass: 45.124 meV
rough lattice constant: 0.436 nm
trial density at donor: 1.347e-05 bohr^-3
intervalley wavevector: 1.078 bohr^-1
core length 0.05 nm: intra 3.69, inter 2.22 meV
  added binding: singlet 8.12, doublet 1.47 meV
  integrated/contact intravalley shift: 0.878
core length 0.08 nm: intra 9.44, inter 2.99 meV
  added binding: singlet 15.42, doublet 6.45 meV
  integrated/contact intravalley shift: 0.815
rough high-frequency eps: 6.5; phonon: 120.0 meV
binding/phonon energy: 0.402
polaron alpha: 0.319; binding change: 2.57 meV
temperature: 300.0 K; kT: 25.85 meV
donor density: 1.0e+16 cm^-3
three-valley band density Nc: 1.530e+19 cm^-3
ionized fraction (degeneracy 6): 0.9758
Debye length: 37.72 nm
screening loss, constant-shift estimate: 3.93 meV
screening loss, trial-state mean: 3.81 meV
\end{verbatim}
